# Neutral-Donor Scattering through the D⁻ State: Mobility and Spin-Polarization Magnetoresistance

## Definitions and conventions

An electron of effective mass $m$, in one isotropic band, scatters from neutral hydrogenic donors D⁰ of density $N$. Let $a$ be the effective Bohr radius and $\mathrm{Ry}=\hbar^2/(2ma^2)$ the effective Rydberg. I measure lengths in $a$, wave numbers in $1/a$, cross sections in $a^2$ and energies in Ry, so the kinetic energy is $E=k^2$. The reduced temperature is $t=k_BT/\mathrm{Ry}$.

The donor's own electron and the incoming one form a spin singlet (s) or triplet (t). The singlet has a weakly bound state, the ion D⁻, with binding energy $\varepsilon=\kappa^2$. The triplet has none. At small $k$ I keep s waves, with phase shifts $\delta_s,\delta_t$ and, in each channel,

$$\sigma=\frac{4\pi\sin^2\delta}{k^2}=\frac{4\pi}{k^2+(k\cot\delta)^2}.\tag{1}$$

The electrons are nondegenerate and far fewer than the donors, and collisions are independent. An s wave scatters isotropically, so the total cross section also relaxes momentum. With unpolarized spins one pair state in four is a singlet:

$$\bar\sigma=\tfrac14(\sigma_s+3\sigma_t).$$

The speed is $\hbar k/(ma)$, hence

$$\frac1\tau=N(a^2\bar\sigma)\frac{\hbar k}{ma},\qquad \tau=\frac{m}{\hbar Na}\,\frac{1}{k\bar\sigma}.$$

In the Boltzmann conductivity the density of states gives $\sqrt E$, the squared velocity gives $E$, and the derivative of the Maxwell distribution gives $e^{-E/k_BT}$. With $x=E/k_BT$ the mobility is therefore

$$\mu=\frac{e}{\hbar Na}\,M,\qquad M=\Big\langle\frac1{k\bar\sigma}\Big\rangle,\qquad \langle f\rangle=\frac{1}{\Gamma(5/2)}\int_0^\infty x^{3/2}e^{-x}f\,dx.\tag{2}$$

The normalization makes $\langle1\rangle=1$, so a constant $\tau$ returns $e\tau/m$.

## Simplest case: zero range, singlet alone

Shrink the interaction to a point and drop the triplet. The bound radial function is $e^{-\kappa r}$, with logarithmic derivative $-\kappa$ at the origin. The scattering function $\sin(kr+\delta_s)$ must meet the same boundary condition, so $k\cot\delta_s=-\kappa$ and

$$\sigma_s=\frac{4\pi}{k^2+\kappa^2},\qquad \frac1{k\bar\sigma}=\frac{4}{k\sigma_s}=\frac{k^2+\kappa^2}{\pi k}.$$

Put $k=\sqrt{tx}$. The factor $1/\sqrt x$ turns the weight into $xe^{-x}$, and $\int xe^{-x}dx=1$, $\int x^2e^{-x}dx=2$. Thus

$$M_0=\frac{2t+\kappa^2}{\pi\,\Gamma(5/2)\sqrt t}.\tag{3}$$

This is the Sclar temperature dependence, $\mu\propto(2k_BT+\varepsilon)/\sqrt{k_BT}$. Setting the derivative of $2t^{1/2}+\kappa^2t^{-1/2}$ to zero gives $t=\kappa^2/2$: the mobility is smallest at $2k_BT=\varepsilon$. Far below it the cross section is nearly constant and $\mu\propto T^{-1/2}$. Far above it $\sigma_s$ falls as $1/E$ and $\mu\propto T^{1/2}$.

## First generalization: finite range

Take first one electron in a short-range potential. Let $u_k,u_b$ be the true scattering and bound radial functions, zero at the origin. Let $v_k=\sin(kr+\delta)/\sin\delta$ and $v_b=e^{-\kappa r}$ be their outer forms continued inward, so that $v_k(0)=v_b(0)=1$. Scale the $u$'s to equal the $v$'s outside. The potential cancels from

$$\frac{d}{dr}(u_ku_b'-u_bu_k')=(k^2+\kappa^2)u_ku_b,$$

and the same equation holds for the $v$'s. Subtract the two and integrate from zero to infinity. The upper limits cancel. At the origin the $u$ bracket vanishes and the $v$ bracket is $-\kappa-k\cot\delta$, which enters with a minus sign:

$$k\cot\delta+\kappa=(k^2+\kappa^2)\int_0^\infty(v_kv_b-u_ku_b)\,dr.$$

The integrand lives inside the potential, where the functions change little with energy. Replacing $k$-functions by bound ones gives

$$k\cot\delta_s=-\kappa+\frac\rho2(k^2+\kappa^2),\qquad \rho=2\int_0^\infty(e^{-2\kappa r}-u_b^2)\,dr.\tag{4}$$

For a square well of unit radius with $\kappa=0.2$ the integral is $\rho=0.922$. Equation (4) then agrees with the exact $k\cot\delta$ to better than 0.003 at $k=0.1$, 0.2 and 0.3.

The donor is a composite target, so for it the one-electron integral is not used. What survives is the form of (4), an expansion in $k^2$ about the bound-state pole, with $\rho$ found from phase shifts.

Write $s=k^2+\kappa^2$. The denominator of (1) becomes

$$k^2+\Big(\kappa-\frac{\rho s}{2}\Big)^2=k^2+\kappa^2-\kappa\rho s+\frac{\rho^2s^2}{4}=s\Big(1-\kappa\rho+\frac{\rho^2s}{4}\Big),$$

so that

$$\sigma_s=\frac{4\pi}{(k^2+\kappa^2)\,[\,1-\kappa\rho+\rho^2(k^2+\kappa^2)/4\,]}.\tag{5}$$

Let $A=1-\kappa\rho$, $B=\rho^2/4$, $b=\kappa^2$. The average now also needs $\int x^3e^{-x}dx=6$, from $(tx+b)^2=t^2x^2+2tbx+b^2$:

$$M_1=\frac{A(2t+b)+B(6t^2+4tb+b^2)}{\pi\,\Gamma(5/2)\sqrt t}.\tag{6}$$

For $\rho\to0$, $A\to1$ and $B\to0$, and (3) returns. To find the minimum, collect the numerator as $c_0+c_1t+6Bt^2$, with $c_0=Ab+Bb^2$ and $c_1=2A+4Bb$. Differentiating $c_0t^{-1/2}+c_1t^{1/2}+6Bt^{3/2}$ and multiplying by $2t^{3/2}$ gives

$$18Bt^2+c_1t-c_0=0,\qquad t_{\min}=\frac{-c_1+\sqrt{c_1^2+72Bc_0}}{36B}.\tag{7}$$

## Channel parameters from the two-electron problem

The constants follow from the two-electron donor Hamiltonian with total orbital angular momentum zero. Both electrons are enclosed in a hard sphere of radius $R$, with orbitals up to $l=3$. The orbital function is symmetric for the singlet and antisymmetric for the triplet. A level at energy $k^2$ above the neutral donor's ground state has an outer function $\sin(kr+\delta)$ that vanishes at the wall. Hence $kR+\delta=n\pi$, and

$$k\cot\delta=-k\cot kR.$$

Spheres with $R=16$, 20, 25 and 30 give phase shifts for $k$ from about 0.11 to 0.45. The results are:

- D⁻ binding $\kappa^2=0.0552$, so $\kappa=0.235$. Stopping at $l=2$ gives 0.0549. The series in $l$ has not converged in the last digit: a basis that contains the electron–electron distance explicitly gives 0.0555 ($\kappa=0.236$), 0.5% higher. The value 0.0552 is used below.
- Singlet range $\rho=2.75$. The largest misfit of $k\cot\delta_s$ is 0.006.
- Triplet $k\cot\delta_t=-1/a_t+r_tk^2/2$, with $a_t=2.10$ and $r_t=1.54$. The largest misfit is 0.012.

The triplet numbers are averages over this window, not threshold values. The donor is polarizable and attracts a distant electron with potential $-\alpha/r^4$, where $\alpha=4.5$. Its first-order effect on $k\cot\delta$ contains $\int v_k^2r^{-4}dr$. The terms of order $k^2r^4$ in $v_k^2$ contribute an amount of order $k^2r$, which grows in size until $r\sim1/k$ and so leaves a term linear in $k$. A series in $k^2$ therefore fails at threshold. Using smooth curves through the computed phases instead of the fits changes the mobility at 8 K by 0.5%.

The range matters because $\kappa\rho=0.65$ is not small. At zero energy (5) exceeds the zero-range cross section by the factor $1/(1-\kappa\rho/2)^2\approx2.2$. Dropping the $\rho^2$ term in (5) would give $1/(1-\kappa\rho)\approx2.8$ instead, the enhancement listed in the output.

## Second generalization: both channels and polarized spins

Neglect spin–orbit coupling, so that the pair spin is conserved. The channel amplitudes are $f=(e^{2i\delta}-1)/(2ik)$. Parallel spins scatter with $f_t$. An antiparallel pair is an equal superposition of singlet and triplet, so it keeps its spins with amplitude $(f_t+f_s)/2$ and exchanges them with $(f_t-f_s)/2$. The squares add to $(|f_s|^2+|f_t|^2)/2$. The exchange part alone is

$$\sigma_{\rm flip}=4\pi\,\frac{|f_s-f_t|^2}{4}=\frac{\pi}{4k^2}\left|e^{2i\delta_s}-e^{2i\delta_t}\right|^2=\frac{\pi}{k^2}\sin^2(\delta_s-\delta_t).\tag{8}$$

Let $P_d$ and $P_e$ be the donor and electron polarizations. A spin-up electron meets an up donor with probability $(1+P_d)/2$ and a down donor with $(1-P_d)/2$:

$$\sigma_\uparrow=\frac{1+P_d}{2}\sigma_t+\frac{1-P_d}{2}\,\frac{\sigma_s+\sigma_t}{2}=\frac{(1-P_d)\sigma_s+(3+P_d)\sigma_t}{4}.$$

Reversing $P_d$ gives $\sigma_\downarrow$. Both take a simple form:

$$\sigma_{\uparrow,\downarrow}=\bar\sigma(1\mp\lambda P_d),\qquad \lambda=\frac{\sigma_s-\sigma_t}{\sigma_s+3\sigma_t}.\tag{9}$$

The current-carrying part of each distribution varies as $\cos\theta$ about the electric field. Scattering into a state, with or without a flip, is isotropic and feeds in the angular average of $\cos\theta$, which is zero. A flip also leaves the kinetic energy unchanged if electron and donor have equal $g$ factors, since their total spin projection is conserved. Thus the whole out-rate relaxes the current, and the two spin populations conduct in parallel. At one energy,

$$\frac{\tau}{\tau_0}=\frac12\left[\frac{1+P_e}{1-\lambda P_d}+\frac{1-P_e}{1+\lambda P_d}\right]=\frac{1+\lambda P_dP_e}{1-\lambda^2P_d^2}.\tag{10}$$

A direct solution of the Boltzmann equation with explicit flip terms reproduces (10) to $10^{-8}$ for $(P_d,P_e)=(0.6,0.6)$, $(0.8,0.3)$ and $(0.5,-0.4)$, at $k=0.1$, 0.25 and 0.4 respectively.

Exchange also links the two polarizations. The net up-to-down flip rate is proportional to $(1+P_e)(1-P_d)-(1-P_e)(1+P_d)=2(P_e-P_d)$. If other spin processes are slower and the donors hold their polarization, $P_e$ tends to $P_d$.

For $P_e=P_d=P$ and small $P$, (10) is $1+\lambda(1+\lambda)P^2$. The mobility is the average of $\tau$, and the resistivity $\varrho$ is its inverse at fixed carrier density:

$$\frac{\Delta\varrho}{\varrho}\simeq-P^2\,\frac{\langle\tau_0\lambda(1+\lambda)\rangle}{\langle\tau_0\rangle}.\tag{11}$$

Three limits show what drives the effect:

- At $P=1$ every pair is a triplet, and (10) gives $1/(1-\lambda)=\bar\sigma/\sigma_t$.
- With $P_d=0$, polarizing the electrons alone changes nothing.
- By (9), $\lambda$ lies between $-1/3$ and 1, so $1+\lambda>0$. The sign in (11) is negative where $\sigma_s>\sigma_t$ and would reverse where $\sigma_t>\sigma_s$.

## Worked example near 8 K

Take the rough ZnSe-like values $m=0.16\,m_0$, dielectric constant 9 and $g=1.1$, with $N=5\times10^{15}$ cm⁻³. Then $a=2.98$ nm, $\mathrm{Ry}=26.9$ meV and $\varepsilon=1.48$ meV. The prefactor $e/(\hbar Na)$ is $1.02\times10^6$ cm²/Vs.

At 8 K, $t=0.0257$ and $\sqrt t=0.160$. With $\Gamma(5/2)=1.329$, the zero-range formula gives

$$M_0=\frac{0.0513+0.0552}{\pi(1.329)(0.160)}=0.159,\qquad \mu=1.6\times10^5\ \text{cm}^2/\text{Vs}.$$

The three approximations compare as follows, in $10^4$ cm²/Vs:

| $T$ (K) | zero range | singlet with range | both channels |
|---|---|---|---|
| 2 | 20.8 | 10.1 | 7.0 |
| 4 | 17.5 | 9.0 | 5.8 |
| 8 | 16.3 | 9.4 | 5.1 |
| 16 | 17.0 | 12.2 | 5.0 |

At 8 K the zero-range law overstates the full model's mobility by a factor of 3.2. The minimum moves from 8.6 K to 4.8 K when the range is included. In (7), $A=0.353$, $B=1.89$ and $b=0.0552$ give $c_1=1.125$, $c_0=0.0253$ and $t_{\min}=0.0154$.

With the triplet, and s waves only, the minimum lies near 14 K. Where $\sigma_s$ falls with energy, the triplet keeps $\bar\sigma$ from falling as fast, and this removes the rise between 8 and 16 K seen in the other two columns. It does not flatten the curve as a whole: between 2 and 8 K the mobility still drops by 27%. At 16 K the end of the fit window, $k=0.45$, corresponds to $E\approx4k_BT$, so part of that average is extrapolated. At 2 K more than half of the average comes from below the window, so that value is extrapolated too. Tabulated electron–hydrogen phases, continued to $k=0$ with the term linear in $k$, raise it by about 5% (to 7.4), raise the 4 K value by 2.5%, and make the drop between 2 and 8 K about 30%.

At $E=k_BT$ for 8 K, $\sigma_s=2717$ nm² and $\sigma_t=475$ nm². Hence

$$\lambda=\frac{2717-475}{2717+3(475)}=0.54,$$

and $\bar\sigma\approx1036$ nm². The flip cross section is 322 nm², about 31% of $\bar\sigma$, so exchange equalizes the polarizations within a few momentum-relaxation times.

The coefficient in (11) is 0.61, below the value $\lambda(1+\lambda)=0.83$ at $E=k_BT$. The average reaches higher energies, where $\lambda$ is smaller; (4), (9) and the triplet fit give $\lambda\approx0.44$ at $E=2k_BT$. For equal polarizations the resistance changes by $-0.61\%$ at $P=0.1$, $-5.3\%$ at 0.3, $-19\%$ at 0.6 and $-45\%$ at 1. With $P_d=0.3$ and unpolarized electrons the change is $-1.7\%$, but exchange drives $P_e$ toward $P_d$, so this state does not last unless it is maintained from outside.

## Polarization by a magnetic field

In thermal equilibrium both polarizations have magnitude $P=\tanh(g\mu_BB/2k_BT)$. The same field quantizes the orbits. Landau quantization becomes strong near $\hbar eB/m=k_BT$, and inserting that field with $\mu_B=e\hbar/2m_0$ gives

$$\frac{g\mu_BB}{2k_BT}=\frac{g}{4}\frac{m}{m_0}.\tag{12}$$

For $g=1.1$ and $m/m_0=0.16$ this is 0.044. At 8 K the field is 0.95 T and the spin part of the magnetoresistance is $-0.12\%$.

For current perpendicular to the field, the energy dependence of $\tau$ adds a classical orbital term. With $\omega_c=eB/m$, $\sigma_{xx}\propto\langle\tau/(1+\omega_c^2\tau^2)\rangle$ and $\sigma_{xy}\propto\langle\omega_c\tau^2/(1+\omega_c^2\tau^2)\rangle$, the resistivity $\sigma_{xx}/(\sigma_{xx}^2+\sigma_{xy}^2)$ rises by 1.25%. In this s-wave model that is about ten times the spin effect and of opposite sign. The orbital term depends on how strongly $\tau$ varies with energy, so it is sensitive to the s-wave phases below the fit window and to the omitted p waves. Phases with the correct threshold form raise it to about 1.6%, and p waves to 2–3%, some 20 to 30 times the spin part. The estimate is at the edge of its validity, because quantization is no longer weak there.

With current along the field, the Lorentz force does not act on a distribution symmetric about that axis, and the classical term is absent. As long as Landau quantization is not strong, percent-level spin effects in this example need polarization produced by other means, such as optical pumping.

## Comparison with a real crystal

ZnSe has a single conduction valley at the zone centre, as the spin counting requires. In a many-valley crystal the valley label also enters exchange symmetry, and the weights 1 and 3 need not hold. A sensitive assumption is that the donors are neutral and uncompensated. With Rutherford scattering cut off at half the mean ion spacing, an ionized-centre density of 0.1% of $N$ adds 8.5% to the neutral rate at $E=2k_BT$; a density of 1% adds 48%. Such scattering would lower the mobility and dilute the spin effect.

Estimates for some other omissions, at 8 K, are these:

- p waves. The polarization potential gives $\delta_1\approx\pi\alpha k^2/15$ in the Born approximation, which lowers the mobility by about 10%. The effect grows with energy, so it is larger at 16 K and moves the shallow mobility minimum to a higher temperature. The minimum then lies near 20 K. P waves also weaken the spin effect: the coefficient in (11) falls from 0.61 to about 0.5, and the change at $P=1$ from $-45\%$ to about $-40\%$.
- Acoustic phonons. With rough coupling constants they add 0.6% (deformation) and 2% (piezoelectric) to the rate at $E=2k_BT$.
- Multiple scattering. Wave number times mean free path is about 19, so independent collisions are a fair approximation. This product falls as $1/N$, and at 2 K it is only about 6.
- Polaron coupling. A weak-coupling estimate raises a bare band mass by about 8%, which would also shift $a$ and Ry. A mass measured by low-frequency cyclotron resonance already includes this rise.
- Trapping. Donors bound by 27 meV supply almost no carriers at 8 K, so I assume a small injected density of $10^{10}$ cm⁻³. Equilibrium would then hold $3\times10^{10}$ cm⁻³ electrons as D⁻, more than are free, though still a negligible fraction of the donors. The ratio of D⁻ to free electrons grows to about 75 at 4 K and $1.6\times10^4$ at 2 K. At 2 K the same free density would charge about 3% of the donors, so that row of the table requires a much smaller free density or times shorter than the trapping time.

The remaining computed values are in the numerical output.

## Table of computed values

```
mass 0.16 m0, dielectric constant 9.0, g 1.1
donor density 5.0e+15 cm^-3, free electrons 1.0e+10 cm^-3
effective Bohr radius a = 2.977 nm, Ry = 26.88 meV
solver: polarizability 4.5000 a^3, 1s-1s repulsion 0.62500 Hartree*
D- binding, l<=2: 0.05487 Ry; l<=3: 0.05524 Ry = 1.485 meV
kappa = 0.2350 /a, singlet range rho = 2.751 a, a_s = 6.29 a
triplet window fit: a_t = 2.097 a, r_t = 1.537 a
fit window singlet k = 0.130-0.451 /a, triplet 0.112-0.452 /a
largest fit error of k cot(delta): singlet 0.0057, triplet 0.0122 /a
enhancement 1/(1-kappa rho) = 2.829
square well: kappa 0.2, range 0.9217 (well radii)
At T = 8.0 K: kT = 0.6894 meV, t = 0.02565, k(E=kT) = 0.1602 /a
  phase shifts: singlet 2.2288, triplet 2.8045 rad
  sigma_s 2717 nm^2, sigma_t 475 nm^2, lambda 0.5415
  spin-flip cross section (opposite spins) 322 nm^2
Mobility (cm2/Vs): Sclar zero range | singlet with range | both channels
  T =  2 K: 2.078e+05 | 1.007e+05 | 7.011e+04
  T =  4 K: 1.746e+05 | 8.978e+04 | 5.769e+04
  T =  8 K: 1.626e+05 | 9.405e+04 | 5.139e+04
  T = 16 K: 1.703e+05 | 1.218e+05 | 4.986e+04
Temperature of minimum: 8.61 | 4.79 | 14.37 K
Small-P coefficient at 8.0 K: delta rho/rho = -0.6116 P^2
  P = 0.1: delta rho/rho = -0.609 %
  P = 0.3: delta rho/rho = -5.322 %
  P = 0.6: delta rho/rho = -19.379 %
  P = 1.0: delta rho/rho = -44.651 %
  donors only, Pd=0.3, Pe=0: -1.737 %
hbar*omega_c = kT at B = 0.953 T: thermal P = 0.0440, mobility*B = 4.90
  spin part -0.1182 %, transverse orbital part 1.25 %
Mobility change at 8.0 K: p wave (polarization) -10.5 %, computed phases instead of fit 0.5 %
At E = 2kT: mean sigma 815 nm^2, rate 2.243e+11 1/s, k*path 18.7
  ionized fraction 0.001: ionized/neutral rate 0.085
  ionized fraction 0.01: ionized/neutral rate 0.485
  phonon inputs: D 4.0 eV, stiffness 1e+11 Pa, piezo K^2 0.0005
  phonon/neutral rate: deformation 0.0061, piezoelectric 0.0206
Degeneracy n/Nc = 1.43e-06, equilibrium D- density 3.08e+10 cm^-3
Polaron: eps_inf 5.9, LO 31.0 meV, coupling 0.489, mass rise about 8.2 %
```
